# Pair binding and scattering length on the cubic lattice from Watson's integral

**Question**

I have two particles on a simple cubic lattice with nearest-neighbour hopping and an interaction $U$ when they share a site. I have been told that Watson's integral

$$W=\int_{-\pi}^{\pi}\frac{d^3q}{(2\pi)^3}\,\frac{1}{3-\cos q_1-\cos q_2-\cos q_3}$$

answers two questions at once. The pair should bind when the attraction exceeds $7.914\,t$, and for repulsion the scattering length should never exceed $0.315$ lattice constants, however large $U$ is.

I can see that an energy denominator at the band bottom looks like this integrand, but I get stuck after that. How do I get both numbers with the right factors? Why does infinite repulsion give a finite answer when the Born approximation grows in proportion to $U$? And does the binding threshold also apply to a pair that moves through the lattice?

**Answer**

Both numbers follow from the motion of the pair at the bottom of its continuum. The threshold you quote needs one qualification: it belongs to total momentum zero, and a moving pair can bind at weaker attraction.

**Setting up the two-particle equation**

I take $\hbar=1$, measure lengths in lattice constants $a$, and write the hopping amplitude as $-t$ with $t>0$. One particle then has energy

$$\varepsilon_{\mathbf k}=-2t\sum_{i=1}^{3}\cos k_i .$$

The two particles are either fermions of opposite spin in a singlet or identical bosons, so their spatial wave function is symmetric. A triplet wave function vanishes when the particles coincide and never feels $U$.

The total momentum $\mathbf K$ is conserved. On a periodic lattice of $N$ sites write

$$\Psi(\mathbf r_1,\mathbf r_2)=e^{i\mathbf K\cdot\mathbf r_2}\,\frac1N\sum_{\mathbf k}\phi(\mathbf k)\,e^{i\mathbf k\cdot(\mathbf r_1-\mathbf r_2)} ,$$

which gives the particles momenta $\mathbf k$ and $\mathbf K-\mathbf k$. When they coincide, the amplitude is $F=N^{-1}\sum_{\mathbf k}\phi(\mathbf k)$ times a phase. The interaction acts at relative position zero, and $\delta_{\mathbf r,0}=N^{-1}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$ has equal weight at every $\mathbf k$. The Schrödinger equation is therefore

$$(E-\varepsilon_{\mathbf k}-\varepsilon_{\mathbf K-\mathbf k})\,\phi(\mathbf k)=UF .$$

If $F=0$, the state does not feel $U$ and its energy is one of the free pair energies, so it is not bound. If $F\neq0$ and $E$ lies outside the free pair energies, divide by the bracket, average over $\mathbf k$ and cancel $F$:

$$\frac1U=\frac1N\sum_{\mathbf k}\frac{1}{E-\varepsilon_{\mathbf k}-\varepsilon_{\mathbf K-\mathbf k}} . \tag{1}$$

For the infinite lattice the average becomes $\int d^3k/(2\pi)^3$ over the Brillouin zone.

As a check, an iterative numerical solution for the lowest levels of the complete two-particle Hamiltonian on $4^3$ sites at $U=-10t$ gives a lowest energy of $-13.144770\,t$, and equation (1) with $\mathbf K=0$ gives the same value.

**The binding threshold at rest**

Set $\mathbf K=0$. The pair continuum starts at $2\varepsilon_0=-12t$. Write an energy below it as $E=-12t-4t\eta$ with $\eta>0$. Then

$$E-2\varepsilon_{\mathbf k}=-12t-4t\eta+4t\sum_i\cos k_i=-4t\Big(3+\eta-\sum_i\cos k_i\Big).$$

The right side of (1) is negative, so $U$ must be negative. With $U=-|U|$,

$$\frac{4t}{|U|}=G_0(\eta),\qquad G_0(\eta)=\int\frac{d^3q}{(2\pi)^3}\frac{1}{3+\eta-\sum_i\cos q_i}. \tag{2}$$

The integrand falls as $\eta$ grows, so $G_0$ decreases steadily. It starts at $G_0(0)=W$ and tends to zero, because $G_0(\eta)\le1/\eta$. Equation (2) therefore has one root $\eta>0$ if $4t/|U|<W$, and none otherwise:

$$|U|>U_c=\frac{4t}{W}. \tag{3}$$

The threshold is nonzero because $W$ is finite. Near $\mathbf q=0$ the denominator is $q^2/2$, and the volume element $q^2dq$ cancels the singularity. In one or two dimensions the corresponding integral $\int q^{d-1}dq/q^2$ diverges at small $q$, and then any attraction binds a pair at rest.

At $|U|=U_c$ itself there is no bound state. Since $\phi\propto1/(3+\eta-\sum_i\cos q_i)$, its norm at $\eta=0$ contains $\int q^2dq/q^4$, which diverges.

**Evaluating Watson's integral**

Use $1/A=\int_0^\infty e^{-As}ds$ with $A=3-\sum_i\cos q_i$. The three momentum integrals separate, and each is a modified Bessel function, $I_0(s)=\frac1{2\pi}\int_{-\pi}^{\pi}e^{s\cos q}dq$. Hence

$$W=\int_0^\infty\big[e^{-s}I_0(s)\big]^3ds .$$

The integrand falls slowly, so the tail deserves its own formula. With $v=2\sin(q/2)$ we have $1-\cos q=v^2/2$ and $dq=dv/\sqrt{1-v^2/4}$, so

$$e^{-s}I_0(s)=\frac1{2\pi}\int_{-2}^{2}\frac{e^{-sv^2/2}}{\sqrt{1-v^2/4}}\,dv .$$

For large $s$ expand the inverse root as $1+v^2/8+3v^4/128+\dots$ and extend the limits to infinity, at an exponentially small cost. The Gaussian averages are $\langle v^2\rangle=1/s$ and $\langle v^4\rangle=3/s^2$, which gives

$$e^{-s}I_0(s)\simeq\frac{1}{\sqrt{2\pi s}}\Big(1+\frac1{8s}+\frac9{128s^2}\Big).$$

In the cube, the coefficient of $1/s$ is $3/8$ and that of $1/s^2$ is $3\cdot\frac9{128}+3\cdot\frac1{64}=\frac{33}{128}$. Integrating from $S$ to infinity,

$$W_{\rm tail}\simeq\frac{1}{(2\pi)^{3/2}}\Big(\frac{2}{S^{1/2}}+\frac{1}{4S^{3/2}}+\frac{33}{320\,S^{5/2}}\Big).$$

For $S=10$ this is $0.040680$. Numerical integration from $0$ to $10$ gives $0.464781$. Integrating numerically over the whole range gives $W=0.505462$. The sum of the two parts lies about $2\times10^{-6}$ below this, because the series was cut off. Direct momentum sums, extrapolated to an infinite lattice, agree with $W=0.505462$. Therefore

$$U_c=\frac{4t}{0.505462}=7.914\,t .$$

**What changes when the pair moves**

Put $\mathbf k=\mathbf K/2+\mathbf q$. Because $\cos(x+y)+\cos(x-y)=2\cos x\cos y$,

$$\varepsilon_{\mathbf K/2+\mathbf q}+\varepsilon_{\mathbf K/2-\mathbf q}=-4t\sum_i c_i\cos q_i,\qquad c_i=\cos(K_i/2).$$

With $-\pi\le K_i\le\pi$ all $c_i\ge0$. The continuum now starts at $-4t\sum_ic_i$, which is higher than $-12t$. At this edge the denominator in (1) has magnitude $4t\sum_ic_i(1-\cos q_i)$, which is nowhere larger than its value $4t\sum_i(1-\cos q_i)$ at $\mathbf K=0$, because $c_i\le1$. The average of its inverse, which equals $1/|U|$ at threshold, is therefore larger than $W/(4t)$ for $\mathbf K\neq0$, and the threshold attraction is smaller than $U_c$.

On the diagonal, $\mathbf K=(K,K,K)$, all three factors equal $c=\cos(K/2)$. The calculation above then holds with $t$ replaced by $tc$, and the threshold is $U_c\cos(K/2)$. At $K=\pi$ the relative kinetic energy vanishes, (1) reduces to $E=U$, and any attraction binds.

For example, at $\mathbf K=(\pi/2,\pi/2,\pi/2)$ the threshold is $5.596\,t$. An attraction of $7t$ is too weak to bind a pair at rest, yet here it gives a pair at $-9.009\,t$, below this momentum's continuum edge at $-8.485\,t$. Conservation of $\mathbf K$ forbids its decay into lower states of other momenta.

Such a pair cannot be the two-particle ground state while $|U|\le U_c$. To see this for every $\mathbf K$, write $E=-A$ and use the exponential representation again:

$$\frac1{|U|}=\int_0^\infty ds\,e^{-As}\prod_i I_0(4tc_is). \tag{4}$$

Since $I_0$ increases with a positive argument, the right side is largest at $c_i=1$, that is, at $\mathbf K=0$. Suppose a pair had $A>12t$. The right side of (4) would then be at most its $\mathbf K=0$ value at that $A$, which is smaller than the value at $A=12t$, namely $W/(4t)=1/U_c$. So $1/|U|<1/U_c$, or $|U|>U_c$. Thus $7.914\,t$ is the threshold for a bound two-particle ground state, even though moving pairs can appear earlier.

**The scattering length**

Return to $\mathbf K=0$ and consider the scattering state at the bottom of the continuum, $E=-12t$. The relative wave function $\psi(\mathbf r)$ has hopping $-2t$, because either particle can hop:

$$-2t\sum_{\boldsymbol\delta}\psi(\mathbf r+\boldsymbol\delta)+U\delta_{\mathbf r,0}\psi(0)=-12t\,\psi(\mathbf r),$$

where $\boldsymbol\delta$ runs over the six nearest-neighbour vectors. Moving the kinetic terms to one side gives

$$4t\cdot\frac12\sum_{\boldsymbol\delta}\big[\psi(\mathbf r)-\psi(\mathbf r+\boldsymbol\delta)\big]=-U\psi(0)\,\delta_{\mathbf r,0}. \tag{5}$$

Define the Green function

$$G(\mathbf r)=\int\frac{d^3q}{(2\pi)^3}\frac{e^{i\mathbf q\cdot\mathbf r}}{3-\sum_i\cos q_i},\qquad G(0)=W .$$

The operator $\frac12\sum_{\boldsymbol\delta}[\dots]$ multiplies $e^{i\mathbf q\cdot\mathbf r}$ by $\frac12(6-2\sum_i\cos q_i)=3-\sum_i\cos q_i$. This cancels the denominator, so the operator turns $G$ into $\delta_{\mathbf r,0}$. It gives zero on a constant, which represents the incoming wave at zero momentum. The solution of (5) that tends to one far away is

$$\psi(\mathbf r)=1-\frac{U\psi(0)}{4t}\,G(\mathbf r). \tag{6}$$

Setting $\mathbf r=0$ and solving for $\psi(0)$,

$$\psi(0)=\frac{1}{1+UW/(4t)} . \tag{7}$$

At large distance the singularity at $\mathbf q=0$ controls $G$. There the integrand is $2e^{i\mathbf q\cdot\mathbf r}/q^2$, and the Fourier transform of $1/q^2$ is $1/(4\pi r)$, since $-\nabla^2[1/(4\pi r)]$ is a delta function. Hence $G(\mathbf r)\to1/(2\pi r)$. Numerically, $2\pi rG$ is $1.0006$ at $(20,0,0)$ and $0.9996$ at $(12,12,12)$, so the tail is already nearly isotropic there.

The scattering length is defined by $\psi\to1-a_s/r$. Comparing with (6), and then using (7),

$$\frac{a_s}{a}=\frac{U\psi(0)}{8\pi t}=\frac{1}{8\pi t/U+2\pi W}. \tag{8}$$

For $U>0$ the term $8\pi t/U$ is positive and falls as $U$ grows. The scattering length therefore rises steadily towards

$$\frac{a_s}{a}\to\frac{1}{2\pi W}=\frac{1}{2\pi\times0.505462}=0.315 .$$

**Why infinite repulsion has a finite effect**

The Born approximation sets $\psi(0)=1$ in (8), giving $a_s/a=U/(8\pi t)$. It is good when $|U|W/(4t)\ll1$. A strong repulsion instead drives the particles off the shared site. By (7), $\psi(0)\to0$ while $U\psi(0)\to4t/W$. The limiting problem is relative motion with one site removed, and a single missing site scatters by a finite amount.

| $U/t$ | $\psi(0)$ | Born $a_s/a$ | $a_s/a$ from (8) |
|---:|---:|---:|---:|
| $1$ | $0.888$ | $0.040$ | $0.035$ |
| $10$ | $0.442$ | $0.398$ | $0.176$ |
| $100$ | $0.073$ | $3.979$ | $0.292$ |
| $1000$ | $0.008$ | $39.789$ | $0.312$ |
| $-4$ | $2.022$ | $-0.159$ | $-0.322$ |
| $-10$ | $-3.793$ | $-0.398$ | $1.509$ |

At $U=10t$, for instance, the Born value times the contact amplitude is $0.398\times0.442=0.176$. At $U=100t$ the scattering length is still about 7% below its limit.

The last two rows show that the bound $0.315$ applies to repulsion. On the attractive side $a_s$ is negative for $|U|<U_c$, diverges at $U=-U_c$, and is positive beyond it. As $U\to-\infty$ it approaches $0.315$ from above.

The two numbers you asked about are really one. Substituting $W=4t/U_c$ in (8) gives

$$\frac{a_s}{a}=\frac{U_c}{8\pi t}\,\frac{U}{U+U_c}.$$

The pole at $U=-U_c$ is the binding threshold, and the prefactor $7.914/(8\pi)=0.315$ is the saturated scattering length.

**Just beyond the threshold**

The binding energy of a weakly bound pair is also set by $a_s$. Let $D=3-\sum_i\cos q_i$. Then

$$W-G_0(\eta)=\int\frac{d^3q}{(2\pi)^3}\,\frac{\eta}{D(D+\eta)} .$$

For small $\eta$ the main contribution comes from $q\sim\sqrt\eta$, where $D\simeq q^2/2$. With $d^3q=4\pi q^2dq$,

$$W-G_0(\eta)\simeq\frac{1}{2\pi^2}\int_0^\infty\frac{4\eta\,dq}{q^2+2\eta}
=\frac{2\eta}{\pi^2}\cdot\frac{\pi}{2\sqrt{2\eta}}=\frac{\sqrt{2\eta}}{2\pi}.$$

Inserting this in (2) and multiplying by $2\pi$ gives $\sqrt{2\eta}=2\pi W-8\pi t/|U|$. By (8) with $U=-|U|$, this is $a/a_s$. The binding energy measured from $-12t$ is therefore

$$E_b=4t\eta\simeq2t\,(a/a_s)^2 ,$$

to leading order near threshold. At $U=-7.95t$ the full result of (2) is $0.996$ times this estimate; at $U=-8.5t$ the ratio is $0.948$. At $U=-10t$ the pair energy is $-12.802\,t$, so $E_b=0.802\,t$, while the estimate gives $2t/1.509^2=0.878\,t$. The simple law is then visibly too large.

**Seeing both results in a finite box**

A periodic box with $N=L^3$ sites offers a check that does not use the asymptotic wave function. Let its lowest level be $E=-12t+\delta$. For an unbound pair in a large box $\delta$ is small, so separate the $\mathbf k=0$ term in (1) and neglect $\delta$ in the others, whose average then tends to the integral $-W/(4t)$ as $L$ grows:

$$\frac1U\simeq\frac1{N\delta}-\frac{W}{4t}
\quad\Longrightarrow\quad
\delta\simeq\frac{1}{N}\,\frac{1}{1/U+W/(4t)}=\frac{8\pi t}{N}\,\frac{a_s}{a}.$$

This requires $L\gg|a_s|/a$. With the origin deleted to represent infinite repulsion, levels of boxes up to $24^3$ sites extrapolate to $a_s=0.3149\,a$, in agreement with (8).

The same shift distinguishes the two sides of the threshold. Without binding, $L^2|\delta|$ eventually falls as $1/L$; with binding, $\delta$ tends to $-E_b$ and $L^2|\delta|$ grows. Between $L=10$ and $L=20$ it falls from $5.08\,t$ to $3.81\,t$ at $U=-7.5t$, but rises from $11.69\,t$ to $21.04\,t$ at $U=-8.3t$. These two attractions lie on either side of $7.914\,t$. The remaining values are in the numerical output below.

Both numbers are specific to this model: two particles in one band, with nearest-neighbour hopping and an on-site interaction. Longer-range hopping changes the denominator in $W$, and an interaction between neighbouring sites adds terms to (5), so either one requires a new calculation.

## Numbers as computed

```
Energies in t, lengths in lattice constants a
W, part 0 < s < 10 (pure number): 0.464781
W, tail s > 10 by series (pure number): 0.040680
W, Bessel integral (pure number): 0.5054620
W, momentum sums extrapolated (pure number): 0.5054620
critical attraction U_c: 7.9136 t
saturated scattering length: 0.31487 a
G at nearest neighbour (pure number): 0.172129
2 pi r G(r) at (20,0,0) (pure number): 1.00063
2 pi r G(r) at (12,12,12) (pure number): 0.99961
4^3 sites, U = -10 t, full diagonalization: -13.144770 t
4^3 sites, secular equation, K = 0: -13.144770 t
4^3 sites, secular equation, K = (pi/2,0,0): -12.335398 t
infinite lattice, U = -10 t, pair energy: -12.80158 t
same, relative lattice of 24^3 sites: -12.80158 t
same, binding energy below -12 t: 0.80158 t
K = (pi/2,pi/2,pi/2): threshold attraction 5.5957 t
same K: continuum bottom -8.4853 t
same K, U = -7 t: pair energy -9.0093 t
L^2 |delta| at U = -7.5 t, L = 10: 5.084 t
L^2 |delta| at U = -7.5 t, L = 20: 3.808 t
L^2 |delta| at U = -8.3 t, L = 10: 11.690 t
L^2 |delta| at U = -8.3 t, L = 20: 21.043 t
U = 1 t: a_s = 0.03532 a, Born 0.03979 a, psi(0) = 0.88781
U = 10 t: a_s = 0.17577 a, Born 0.39789 a, psi(0) = 0.44176
U = 100 t: a_s = 0.29178 a, Born 3.97887 a, psi(0) = 0.07333
U = 1000 t: a_s = 0.31240 a, Born 39.78874 a, psi(0) = 0.00785
U = -4 t: a_s = -0.32183 a, Born -0.15915 a, psi(0) = 2.02209
U = -10 t: a_s = 1.50912 a, Born -0.39789 a, psi(0) = -3.79283
a_s from box levels, U = -4.0 t: -0.32182 a
a_s from box levels, U = 10.0 t: 0.17577 a
a_s from box levels, U = inf t: 0.31489 a
U = -7.95 t: binding 0.000422 t, 2t(a/a_s)^2 = 0.000424 t, ratio 0.9956
U = -8.5 t: binding 0.091068 t, 2t(a/a_s)^2 = 0.096026 t, ratio 0.9484
```
